# Spectral Representation and End-Point Sum Rules for Imaginary-Time Green's Functions: a numerical check

```python
"""
Result under test, for fermions with K = H - mu N and G(tau) = <c(tau) c^dagger>:
  G(tau) = integral A(w) exp(-tau w) / (1 + exp(-beta w)) dw,  0 < tau < beta
  (-1)^k [G^(k)(0+) + G^(k)(beta-)] = integral w^k A(w) dw = <{X_k, c^dagger}>
where X_0 = c, X_(k+1) = [X_k, K], and A is the spectral function of the
real-time anticommutator <{c(t), c^dagger}>.
System: four-site Hubbard ring, hopping t, repulsion U, chemical potential mu.
Energies in eV, imaginary times in 1/eV (hbar = 1).
"""
import numpy as np
import sympy as sp
from scipy.linalg import expm, eigh
from scipy.integrate import quad
from scipy import constants

hopping, repulsion, mu, beta = 1.0, 4.0, 1.0, 5.0
sites = 4
modes = 2 * sites
hartree = constants.physical_constants["Hartree energy in eV"][0]
temperature = constants.e / (beta * constants.k)

# Fermion operators by the Jordan-Wigner construction: spin up, then spin down.
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])


def annihilator(mode):
    result = np.eye(1)
    for j in range(modes):
        factor = parity if j < mode else lower if j == mode else np.eye(2)
        result = np.kron(result, factor)
    return result


ann = [annihilator(j) for j in range(modes)]
number = [a.T @ a for a in ann]
K = -mu * sum(number)
for i in range(sites):
    K = K + repulsion * number[i] @ number[i + sites]
    for offset in (0, sites):
        a, b = ann[i + offset], ann[(i + 1) % sites + offset]
        K = K - hopping * (a.T @ b + b.T @ a)

energy, states = eigh(K)
K = K - energy[0] * np.eye(len(K))   # a constant shift avoids overflow
energy = energy - energy[0]
prob = np.exp(-beta * energy)
prob /= prob.sum()

# Propagators on a fine grid next to both end points.
step, points = 0.02, 13
short = expm(-step * K)
near = [np.eye(len(K))]
far = [expm(-(beta - (points - 1) * step) * K)]
for j in range(points - 1):
    near.append(near[-1] @ short)
    far.append(far[-1] @ short)
far = far[::-1]                      # far[j] = exp(-(beta - j step) K)
Z = np.trace(far[0])
rho = far[0] / Z
density = np.trace(rho @ number[sites])
nodes = [sp.Integer(j) for j in range(points)]
weights = sp.finite_diff_weights(3, nodes, sp.Integer(0))
stencil = [np.array([float(w) for w in weights[k][-1]]) for k in range(4)]


def trace_product(left, c, right):
    return np.sum((left @ c) * (right @ c.T).T) / Z


def analyse(momentum_sign):
    """momentum_sign = +1 for k = 0 and -1 for k = pi."""
    c = sum(momentum_sign**i * ann[i] for i in range(sites)) / np.sqrt(sites)
    xi = -2.0 * hopping * momentum_sign - mu

    # Poles and weights of A from the eigenstates.
    element = states.T @ c @ states
    pole = energy[None, :] - energy[:, None]
    weight = (prob[:, None] + prob[None, :]) * element**2
    keep = weight > 1e-18
    pole, weight = pole[keep], weight[keep]

    # A must reproduce the real-time anticommutator that defines it.
    for time in (0.7, 3.0):
        forward = expm(1j * time * K)
        c_time = forward @ c @ forward.conj().T
        direct = np.trace(rho @ (c_time @ c.T + c.T @ c_time))
        assert abs(direct - np.sum(weight * np.exp(-1j * pole * time))) < 1e-9

    # Imaginary-time trace against the spectral integral.
    table = []
    for tau in (0.0, 1.0, 2.5, 4.0, 5.0):
        direct = trace_product(expm(-(beta - tau) * K), c, expm(-tau * K))
        spectral = np.sum(weight * np.exp(-tau * pole)
                          / (1.0 + np.exp(-beta * pole)))
        assert abs(direct - spectral) < 1e-9
        table.append((tau, direct, spectral))

    # End-point derivatives of the trace against nested commutators.
    g_start = np.array([trace_product(far[j], c, near[j])
                        for j in range(points)])
    g_end = np.array([trace_product(near[j], c, far[j])
                      for j in range(points)])
    nested, moments = c.copy(), []
    for k, tolerance in enumerate((1e-10, 1e-7, 1e-5, 2e-3)):
        # tolerances follow rounding and truncation of the difference stencil
        add_fd = (-1)**k * stencil[k] @ g_start / step**k
        rem_fd = stencil[k] @ g_end / step**k
        add = np.trace(rho @ nested @ c.T)
        rem = np.trace(rho @ c.T @ nested)
        assert abs(add_fd - add) < tolerance
        assert abs(rem_fd - rem) < tolerance
        assert abs(np.sum(weight * pole**k) - add - rem) < 1e-8
        moments.append((add, rem, add + rem, add_fd + rem_fd))
        nested = nested @ K - K @ nested

    # Closed forms for the Hubbard model.
    first = xi + repulsion * density
    second = xi**2 + 2 * repulsion * xi * density + repulsion**2 * density
    variance = repulsion**2 * density * (1 - density)
    assert abs(moments[0][2] - 1.0) < 1e-10
    assert abs(moments[1][2] - first) < 1e-9
    assert abs(moments[2][2] - second) < 1e-9
    spectral_variance = np.sum(weight * (pole - np.sum(weight * pole))**2)
    assert abs(spectral_variance - variance) < 1e-8

    # Bias of the slopes taken from a coarse time grid.
    bias = {}
    for j in (1, 5):
        d = j * step
        estimate = (g_start[0] - g_start[j] + g_end[j] - g_end[0]) / d
        linear = -0.5 * d * (moments[2][0] - moments[2][1])
        quadratic = d**2 * moments[3][2] / 6
        remainder = d**3 / 24 * np.sum(weight * pole**4
                                       * np.exp(d * np.abs(pole)))
        error = estimate - moments[1][2] - linear - quadratic
        assert abs(error) < remainder + 1e-10
        bias[j] = (d, estimate, linear, quadratic)
    return xi, pole, weight, table, moments, spectral_variance, bias


print(f"hopping t = {hopping:.1f} eV, repulsion U = {repulsion:.1f} eV")
print(f"chemical potential = {mu:.1f} eV, beta = {beta:.1f} 1/eV")
print(f"temperature = {temperature:.0f} K")
print(f"many-body states = {len(K)}")
print(f"density per site and spin n = {density:.6f}")
for sign, name in ((1, "k=0"), (-1, "k=pi")):
    xi, pole, weight, table, moments, variance, bias = analyse(sign)
    print(f"{name}: xi = {xi:.4f} eV")
    if sign == 1:
        for tau, direct, spectral in table:
            print(f"G({tau:.1f}/eV): trace {direct:.8f}, "
                  f"spectral {spectral:.8f}")
        groups = {}
        for w, a in zip(np.round(pole, 6), weight):
            groups[w] = groups.get(w, 0.0) + a
        strongest = sorted(groups.items(), key=lambda x: -x[1])[:4]
        for w, a in strongest:
            print(f"strong pole: omega = {w:.4f} eV, weight = {a:.4f}")
        print(f"weight in these poles = {sum(a for w, a in strongest):.4f}")
    for k, (add, rem, total, difference) in enumerate(moments):
        print(f"{name} M{k} (eV^{k}): add {add:.6f}, remove {rem:.6f}, "
              f"sum {total:.6f}")
        print(f"  from end-point differences: {difference:.6f} eV^{k}")
    print(f"{name}: variance of A = {variance:.6f} eV^2")
    print(f"{name}: width of A = {np.sqrt(variance):.5f} eV "
          f"= {np.sqrt(variance) / hartree:.6f} hartree")
    print(f"{name}: M1 = {moments[1][2] / hartree:.6f} hartree")
    d, estimate, linear, quadratic = bias[5]
    print(f"{name}: grid {d:.2f} 1/eV, slope estimate = {estimate:.5f} eV")
    print(f"  bias terms: linear {linear:.5f} eV, "
          f"quadratic {quadratic:.5f} eV")

# A Lorentzian has no second moment: the curvature sum diverges as 1/tau.
gamma = 0.5


def curvature_integrand(w, tau):
    kernel = (np.exp(-tau * w) + np.exp(-(beta - tau) * w)) \
        / (1.0 + np.exp(-beta * w))
    return 2.0 * w**2 * (gamma / np.pi) / (w**2 + gamma**2) * kernel


print(f"Lorentzian half-width = {gamma:.1f} eV")
for tau in (0.01, 0.001):
    edges = [0.0, 5.0, 50.0, 5.0 / tau, 45.0 / tau]
    total = sum(quad(curvature_integrand, lo, hi, args=(tau,), limit=200)[0]
                for lo, hi in zip(edges[:-1], edges[1:]))
    predicted = 2 * gamma / np.pi * (1 / tau - np.pi * gamma / 2)
    assert abs(total / predicted - 1) < 1e-3
    print(f"tau = {tau:.3f} 1/eV: curvature sum {total:.3f}, "
          f"law {predicted:.3f} eV^2")

print("all assertions hold")
```

Running it gives:

```
hopping t = 1.0 eV, repulsion U = 4.0 eV
chemical potential = 1.0 eV, beta = 5.0 1/eV
temperature = 2321 K
many-body states = 256
density per site and spin n = 0.460266
k=0: xi = -3.0000 eV
G(0.0/eV): trace 0.10137850, spectral 0.10137850
G(1.0/eV): trace 0.01021429, spectral 0.01021429
G(2.5/eV): trace 0.02934266, spectral 0.02934266
G(4.0/eV): trace 0.18363189, spectral 0.18363189
G(5.0/eV): trace 0.89862150, spectral 0.89862150
strong pole: omega = -1.6386 eV, weight = 0.3714
strong pole: omega = -1.7522 eV, weight = 0.1849
strong pole: omega = -0.8064 eV, weight = 0.1544
strong pole: omega = -2.8064 eV, weight = 0.0978
weight in these poles = 0.8085
k=0 M0 (eV^0): add 0.101379, remove 0.898621, sum 1.000000
  from end-point differences: 1.000000 eV^0
k=0 M1 (eV^1): add 0.433086, remove -1.592023, sum -1.158936
  from end-point differences: -1.158936 eV^1
k=0 M2 (eV^2): add 2.131843, remove 3.186030, sum 5.317873
  from end-point differences: 5.317873 eV^2
k=0 M3 (eV^3): add 11.281431, remove -7.058468, sum 4.222963
  from end-point differences: 4.222963 eV^3
k=0: variance of A = 3.974739 eV^2
k=0: width of A = 1.99367 eV = 0.073266 hartree
k=0: M1 = -0.042590 hartree
k=0: grid 0.10 1/eV, slope estimate = -1.10090 eV
  bias terms: linear 0.05271 eV, quadratic 0.00704 eV
k=pi: xi = 1.0000 eV
k=pi M0 (eV^0): add 0.916750, remove 0.083250, sum 1.000000
  from end-point differences: 1.000000 eV^0
k=pi M1 (eV^1): add 3.057000, remove -0.215936, sum 2.841064
  from end-point differences: 2.841064 eV^1
k=pi M2 (eV^2): add 11.342865, remove 0.703517, sum 12.046382
  from end-point differences: 12.046382 eV^2
k=pi M3 (eV^3): add 44.268466, remove -2.709286, sum 41.559180
  from end-point differences: 41.559180 eV^3
k=pi: variance of A = 3.974739 eV^2
k=pi: width of A = 1.99367 eV = 0.073266 hartree
k=pi: M1 = 0.104407 hartree
k=pi: grid 0.10 1/eV, slope estimate = 2.37195 eV
  bias terms: linear -0.53197 eV, quadratic 0.06927 eV
Lorentzian half-width = 0.5 eV
tau = 0.010 1/eV: curvature sum 31.586, law 31.581 eV^2
tau = 0.001 1/eV: curvature sum 318.061, law 318.060 eV^2
all assertions hold
```
